# Closed miscibility loop from directional bonding, and its double critical point

I want to know when a mixture whose unlike molecules bond in one particular orientation has a miscibility gap closed both above and below in temperature. I then want to see how the two critical temperatures merge, and what the merger does to critical exponents measured along the temperature axis.

## 1. Premises and conventions

- Molecules A and B fill a rigid lattice with coordination number $z$. One mole of molecules has $zN_A/2$ nearest-neighbour contacts. The mole fraction of B is $x$.
- Mixing is random: the number of unlike contacts is replaced by its mean.
- Each contact has its own orientation variable with $q>1$ equally weighted values, independent of all other contacts. For a like contact all $q$ values have the same energy. For an unlike contact one value is lowered by $E>0$ and the other $q-1$ are not.
- The non-directional contact energies give a constant exchange parameter $\Omega_0>0$.
- $E$ and $\Omega_0$ are molar energies, independent of $T$ and $x$. Pressure is fixed. The lattice is rigid, so the volume of mixing is zero and the Gibbs and Helmholtz energies of mixing are equal.

I use the reduced variables
$$u=\frac{E}{RT},\qquad w=\frac{\Omega_0}{E}.$$
Large $u$ means low temperature.

## 2. The effective interaction parameter

A contact is unlike with probability $2x(1-x)$, so one mole of mixture has
$$N_{AB}=\frac{zN_A}{2}\,2x(1-x)=zN_A\,x(1-x)$$
unlike contacts.

Summing over orientations gives a factor $q$ for each like contact and $q-1+e^{u}$ for each unlike one. I take out a factor $q$ per contact. The total number of contacts does not depend on $x$, so that common factor drops out of the mixing free energy. What remains is, per unlike contact,
$$\zeta(u)=\frac{q-1+e^{u}}{q}=1+\frac{e^{u}-1}{q}.$$

The orientational free energy of mixing is therefore $-zRT\,x(1-x)\ln\zeta$. Adding the non-directional part $\Omega_0x(1-x)$ and the ideal mixing term, I get
$$\frac{\Delta G}{RT}=g(x)=x\ln x+(1-x)\ln(1-x)+\chi\,x(1-x),\qquad \chi=\frac{\Omega(T)}{RT},$$
$$\Omega(T)=\Omega_0-zRT\ln\!\left[1+\frac{e^{E/RT}-1}{q}\right].$$

## 3. Where the mixture separates

Two derivatives of $g$ give
$$g''(x)=\frac{1}{x(1-x)}-2\chi .$$
Since $1/[x(1-x)]\ge 4$, $g$ is convex for $\chi\le2$ and the mixture stays in one phase. For $\chi>2$, $g''(1/2)=4-2\chi<0$, and it separates. The critical condition is $\chi=2$, that is $\Omega(T)=2RT$, at $x=1/2$.

For the coexisting compositions I set $m=2x-1$. Because $g(x)=g(1-x)$, the common tangent is horizontal, and $g'(x)=0$ reads
$$2\,\mathrm{artanh}\,m=\chi m .$$
The ratio $\mathrm{artanh}(m)/m$ rises from 1 to infinity on $0<m<1$, so for $\chi>2$ there is one positive solution. There $g'$ passes from negative to positive, which makes it a minimum of $g$; $-m$ is its mirror image.

I define the distance from criticality as
$$\tau=\chi-2 .$$
With $2\,\mathrm{artanh}\,m=2m+\tfrac23m^3+\dots$, the leading behaviour for small positive $\tau$ is
$$m^2=\tfrac32\,\tau .$$

## 4. Counting the critical temperatures

In reduced variables,
$$\tau=f(u)=wu-z\ln\!\left[1+\frac{e^{u}-1}{q}\right]-2 .$$
Its derivatives are
$$f'(u)=w-zs(u),\qquad s(u)=\frac{e^{u}}{q-1+e^{u}},\qquad f''(u)=-zs(1-s)<0 .$$
Here $s$ is the Boltzmann probability that an unlike contact is in its bonded orientation. It rises from $1/q$ at $u=0$ towards 1 as $u\to\infty$.

The function $f$ is strictly concave, so it has at most two roots, and $f(0)=-2$. There are three cases.

1. If $w\le z/q$, then $f'<0$ for all $u>0$, and there is no critical temperature.
2. If $w\ge z$, then $f'>0$ throughout, and there is at most one.
3. If $z/q<w<z$, $f$ first rises, then falls to $-\infty$. Its maximum lies where $s=w/z$, at
$$u_*=\ln\frac{(q-1)s}{1-s}>0 .$$

In the third case two roots exist if and only if the maximum is positive. To evaluate it, I use $q-1+e^{u_*}=(q-1)/(1-s)$:
$$f(u_*)=z\left[s\ln\frac{(q-1)s}{1-s}-\ln\frac{q-1}{q(1-s)}\right]-2 .$$
Collecting the logarithms gives
$$f(u_*)=zD(s)-2,\qquad D(s)=s\ln(qs)+(1-s)\ln\frac{q(1-s)}{q-1}.$$
So $D$ is the relative entropy of the bonded/unbonded distribution $(s,1-s)$ with respect to the random one $(1/q,1-1/q)$. **A closed loop requires**
$$zD(\Omega_0/zE)>2,\qquad \frac zq<\frac{\Omega_0}{E}<z .$$

The two roots $u_U<u_L$ then give
$$T_U=\frac{E}{Ru_U}>T_L=\frac{E}{Ru_L},$$
and $\tau>0$ for $T_L<T<T_U$. The gap is closed at both ends.

Differentiating, $D'(s)=\ln[(q-1)s/(1-s)]$, which is positive for $s>1/q$. Thus $D$ rises from 0 at $s=1/q$ to $\ln q$ as $s\to1$. If $z\ln q>2$, there is one value $s_D$ with
$$zD(s_D)=2 .$$
It fixes
$$w_D=zs_D,\qquad u_D=\ln\frac{(q-1)s_D}{1-s_D}.$$
At $w=w_D$ the two roots coincide: this is the double critical point. Loops exist for $w_D<w<z$. If $z\ln q\le2$, no loop exists for any $w$.

**Check on the heat of mixing.** The Gibbs–Helmholtz relation gives $\Delta H=h\,x(1-x)$, with
$$h=-T^2\frac{d}{dT}\frac{\Omega}{T}=Ef'(u)=\Omega_0-zsE .$$
At $T_U$ the slope $f'$ is positive and mixing absorbs heat. At $T_L$ it is negative and mixing releases heat. Cooling through $T_L$ restores miscibility because enough unlike contacts are then bonded to make $h$ negative.

## 5. How the two critical temperatures merge

Let a parameter $p$ change the interactions smoothly, so that $\tau=\tau(T,p)$. At the double point $\tau=0$ and $\tau_T=0$, where subscripts $T$ and $p$ denote partial derivatives. I assume $\tau_p\ne0$ and choose the direction of $p$ so that $\tau_p>0$. For a closed loop $\tau_{TT}<0$. To leading order,
$$\tau=\tau_p(p-p_D)-\tfrac12|\tau_{TT}|(T-T_D)^2 .$$
The omitted terms are of higher order when $T-T_D$ is of order $(p-p_D)^{1/2}$. Setting $\tau=0$ gives
$$T_U-T_L=2\left[\frac{2\tau_p(p-p_D)}{|\tau_{TT}|}\right]^{1/2},\qquad p>p_D .$$
The square root belongs to one side of $p_D$. On the other side, close to the double point, $\tau<0$ and there is no loop.

For the bonding model I take $p=w$ at fixed $E$, $z$ and $q$. Then $\tau_w=u_D$. Since $f'(u_D)=0$ and $du/dT=-u/T$,
$$\tau_{TT}=f''(u_D)\left(\frac{u_D}{T_D}\right)^2=-\frac{a\,u_D^2}{T_D^2},\qquad a=zs_D(1-s_D).$$
Substitution gives the explicit law
$$T_U-T_L=2T_D\left[\frac{2(w-w_D)}{a\,u_D}\right]^{1/2},\qquad T_D=\frac{E}{Ru_D}.$$

## 6. What happens to the exponents

I define the one-phase susceptibility at $x=1/2$ as
$$S=\frac{1}{g''(1/2)}=\frac{1}{4-2\chi}=\frac{1}{2|\tau|},\qquad \tau<0 .$$
In terms of $\tau$, therefore, $S\propto|\tau|^{-\gamma}$ with $\gamma=1$, and $m\propto\tau^{\beta}$ with $\beta=1/2$.

**Separate critical points.** At $p>p_D$ the derivative $\tau_T$ is nonzero at $T_U$ and at $T_L$. There $\tau$ is linear in the temperature distance, and the exponents in $T$ are the same $\gamma$ and $\beta$.

**The double point, $p=p_D$.** Now $\tau=-\tfrac12|\tau_{TT}|(T-T_D)^2$, so
$$S=\frac{1}{|\tau_{TT}|\,(T-T_D)^2}.$$
The exponent measured in temperature is $2\gamma=2$.

**The order parameter needs its own treatment.** For a closed loop at $p=p_D$, $\tau$ is negative on both sides of $T_D$. The gap has shrunk to a point, and no coexistence curve remains along this path. For $p$ slightly above $p_D$, the quadratic form factorises and
$$m^2=\tfrac34|\tau_{TT}|\,(T_U-T)(T-T_L).$$
Each end of the loop keeps $\beta=1/2$.

The doubling of $\beta$ belongs to the opposite curvature, $\tau_{TT}>0$. Then two separate gaps, one below and one above a miscible interval, meet at the double point. At $p=p_D$, $\tau=\tfrac12\tau_{TT}(T-T_D)^2$ is positive on both sides and
$$|m|=\left(\tfrac34\tau_{TT}\right)^{1/2}|T-T_D| .$$
The exponent is $2\beta=1$. The bonding model at fixed $w$ cannot produce this case, because $f''<0$ makes $\tau_{TT}$ negative at its double point.

The argument uses the quadratic contact of the path with the critical line. If $S\propto|\tau|^{-\gamma}$ and $m\propto\tau^{\beta}$ hold with other exponents and a smooth $\tau(T,p)$, the same substitution gives $2\gamma$, and $2\beta$ where the path lies inside the gap.

## 7. Fitting the model to a given loop

Given $T_L<T_U$, I choose $z$ and $q$ and solve for $E$ and $\Omega_0$. Write $L(u)=\ln[1+(e^u-1)/q]$, so that $L'(u)=s(u)$. Both critical conditions give the same $\Omega_0$:
$$\frac{\Omega_0}{R}=T_U\left[2+zL\!\left(\frac{E}{RT_U}\right)\right]=T_L\left[2+zL\!\left(\frac{E}{RT_L}\right)\right].$$

Let $k(E)$ be the middle expression minus the right-hand one. Then:

- $k(0)=2(T_U-T_L)>0$;
- $k'(E)=(z/R)\,[s(E/RT_U)-s(E/RT_L)]<0$ for $E>0$, because $s$ increases with $u$;
- as $E\to\infty$, $L(u)$ approaches $u-\ln q$, and $k\to(2-z\ln q)(T_U-T_L)$.

So there is one positive solution for $E$ if $z\ln q>2$, and none otherwise. Two critical temperatures alone do not determine $z$ and $q$.

## 8. Numerical illustration: a model mixture

I take a model mixture with assumed loop ends $T_L=$ 320 K and $T_U=$ 400 K. I also assume $z=$ 6 and $q=$ 1000. Then $z\ln q=$ 41.4, which exceeds 2, so a solution exists. The energies below are those of this symmetric lattice model.

**Energies.** The equation of section 7 gives

| Quantity | Value |
|---|---|
| $E$ | 13.7 kJ/mol |
| $\Omega_0$ | 7.81 kJ/mol |
| $w=\Omega_0/E$ | 0.5718 |
| $h$ at $T_L$ | −4.09 kJ/mol |
| $h$ at $T_U$ | 3.11 kJ/mol |

The signs of $h$ are those required in section 4.

**Widest point of the loop.** The maximum of $\tau$ lies at $T_*=E/(Ru_*)=$ 353 K, where $\chi=$ 2.067. Solving $2\,\mathrm{artanh}\,m=\chi m$ gives $m=$ 0.308, so the coexisting mole fractions are 0.346 and 0.654.

**Distance from the double point.** Solving $zD(s_D)=2$ gives $s_D=$ 0.0929, $u_D=$ 4.63 and $w_D=$ 0.5573. At fixed $E$ the loop disappears when $\Omega_0$ is lowered by $(w-w_D)E=$ 198 J/mol, or 2.5 percent of its value. The double point is then at $T_D=$ 355 K.

**Test of the square-root law.** With these numbers the law of section 5 predicts
$$T_U-T_L=2T_D\left[\frac{2(w-w_D)}{a\,u_D}\right]^{1/2},$$
which evaluates to 79.0 K. The assumed interval is 80 K, and the two agree to within one tenth. In this model, halving $w-w_D$ would multiply the leading-order loop height by $1/\sqrt2$, and at $w=w_D$ the susceptibility would diverge as $(T-T_D)^{-2}$.